# Nitrogen activity in gas nitriding when ammonia and hydrogen pressures change

## Problem

A steel part is nitrided in a gas of ammonia, hydrogen and nitrogen. Nitrogen enters the steel as dissolved atoms, written [N], through the surface reaction

$$\mathrm{NH_3 \rightleftharpoons [N] + \tfrac32\,H_2}.$$

The temperature is held fixed. The partial pressure of ammonia is halved and that of hydrogen is made four times as large.

(a) By what factor does the nitrogen activity imposed by the gas change?

(b) By how much does the chemical potential of nitrogen change at 800 K?

(c) Evaluate the case in which the gas changes as follows, at a total pressure of 1 bar:

| | NH₃ (bar) | H₂ (bar) | N₂ (bar) |
|---|---|---|---|
| before | 0.40 | 0.16 | 0.44 |
| after | 0.20 | 0.64 | 0.16 |

**Assumptions.** The gas is ideal. The surface reaction is at equilibrium, and nitrogen atoms leave the surface as N₂ so slowly that this loss can be neglected. All pressures are those of the gas at the steel surface, which differ in general from those of the gas fed to the furnace.

**Convention for the activity.** The standard pressure is $p^\circ=1$ bar. The activity $a_N$ is measured from nitrogen gas at $p^\circ$ and the same temperature:

$$\mu_N=\tfrac12\,\mu^\circ_{N_2}+RT\ln a_N .$$

Here $\mu_N$ is the chemical potential per mole of nitrogen atoms. The factor ½ appears because one N₂ molecule holds two atoms.

## Hints

1. Let a small amount of ammonia react at fixed temperature and total pressure. What must be true of the Gibbs energy if the reaction is at equilibrium?

2. For an ideal gas, $\mu_i=\mu_i^\circ+RT\ln(p_i/p^\circ)$. What power of the hydrogen pressure results from the coefficient 3/2?

3. The equilibrium constant is unknown. Does it matter when two states at the same temperature are compared?

4. Nitrogen gas is present, but does it appear in the surface reaction?

## Full solution

### The equilibrium condition

Let $d\xi$ moles of ammonia react. The gas loses $d\xi$ moles of NH₃ and gains $\tfrac32 d\xi$ moles of H₂, and the steel gains $d\xi$ moles of nitrogen atoms. At fixed temperature and total pressure, the Gibbs energy changes by

$$dG=\left(-\mu_{NH_3}+\mu_N+\tfrac32\,\mu_{H_2}\right)d\xi .$$

At equilibrium $G$ is at a minimum. The bracket must then vanish, since otherwise a small step of one sign or the other would lower $G$. Hence

$$\mu_N=\mu_{NH_3}-\tfrac32\,\mu_{H_2}.$$

This is the sense in which the gas imposes the nitrogen activity: the right-hand side contains properties of the gas alone.

### The activity law

Insert the definition of $a_N$ on the left and the ideal-gas expressions on the right:

$$\tfrac12\mu^\circ_{N_2}+RT\ln a_N=\mu^\circ_{NH_3}+RT\ln\frac{p_{NH_3}}{p^\circ}-\tfrac32\mu^\circ_{H_2}-\tfrac32RT\ln\frac{p_{H_2}}{p^\circ}.$$

Collect the standard terms, which depend on temperature but not on the pressures, into one constant $K(T)$:

$$RT\ln K=\mu^\circ_{NH_3}-\tfrac12\mu^\circ_{N_2}-\tfrac32\mu^\circ_{H_2}.$$

Subtract $\tfrac12\mu^\circ_{N_2}$ from both sides and divide by $RT$:

$$\ln a_N=\ln K+\ln\frac{p_{NH_3}}{p^\circ}-\tfrac32\ln\frac{p_{H_2}}{p^\circ}.$$

Taking the exponential gives

$$a_N=K(T)\,\frac{p_{NH_3}/p^\circ}{(p_{H_2}/p^\circ)^{3/2}} .$$

The combination

$$r_N=\frac{p_{NH_3}}{p_{H_2}^{3/2}}$$

is called the nitriding potential. Its unit is bar$^{-1/2}$, and $a_N=K\,r_N\sqrt{p^\circ}$. The activity itself has no unit.

### (a) The factor

Call the initial state 1 and the final state 2. Both have the same $T$, so $K$ cancels, and so do the powers of $p^\circ$:

$$\frac{a_2}{a_1}=\frac{p_{NH_3,2}}{p_{NH_3,1}}\left(\frac{p_{H_2,2}}{p_{H_2,1}}\right)^{-3/2}.$$

The first ratio is 1/2 and the second is 4. Since $4^{3/2}=(\sqrt4)^3=8$,

$$\frac{a_2}{a_1}=\frac12\cdot\frac18=\frac1{16}=0.0625 .$$

The activity falls to one sixteenth of its initial value, a decrease of 93.75 %. Within the stated assumptions this factor depends neither on the starting pressures nor on $K$.

The two changes act in the same direction but with unequal strength. Less ammonia means a weaker source of nitrogen. More hydrogen shifts the equilibrium towards ammonia, so less nitrogen remains in the steel. On a logarithmic scale ammonia contributes $-\ln2$, while hydrogen contributes $-\tfrac32\ln4=-3\ln2$. Three quarters of the logarithmic change therefore comes from hydrogen.

The exponents also show what happens if the whole gas is compressed at fixed composition. If every partial pressure is multiplied by $s$, the activity is multiplied by $s/s^{3/2}=s^{-1/2}$. Compression lowers the nitrogen activity, because the reaction that supplies nitrogen turns one gas molecule into one and a half.

### (b) The chemical potential

The standard term $\tfrac12\mu^\circ_{N_2}$ is the same in both states and drops out of the difference:

$$\Delta\mu_N=RT\ln\frac{a_2}{a_1}=-RT\ln16 .$$

At 800 K, $RT=6.6516$ kJ/mol and $\ln16=2.7726$, so

$$\Delta\mu_N=-6.6516\times2.7726\ \text{kJ/mol}=-18.44\ \text{kJ/mol},$$

or $-0.191$ eV per atom. The factor in (a) is the same at any fixed temperature, whereas this energy is proportional to $T$.

### (c) The stated gas mixtures

The nitriding potentials are

$$r_1=\frac{0.40}{0.16^{3/2}}=\frac{0.40}{0.064}=6.25\ \text{bar}^{-1/2},$$

$$r_2=\frac{0.20}{0.64^{3/2}}=\frac{0.20}{0.512}=0.3906\ \text{bar}^{-1/2}.$$

Their ratio is 0.0625, as required. Both mixtures add up to 1 bar, because the nitrogen pressure falls from 0.44 to 0.16 bar and makes room for the hydrogen.

Such a change needs a different feed gas. Counting atoms in the table, with pressures as measures of amount, the ratio of nitrogen to hydrogen atoms is $(0.40+0.88)/(1.20+0.32)=0.84$ before and $(0.20+0.32)/(0.60+1.28)=0.28$ after. Decomposition of ammonia within the gas leaves this ratio unchanged. Uptake of nitrogen by the steel lowers it, but is taken here to be small compared with the amount of gas supplied. The second value is also below the 1/3 of pure ammonia, so hydrogen has to be supplied in addition.

### A test from the Gibbs energy

The activity law can be tested without assuming it. Take a gas reservoir of $10^9$ mol per bar of partial pressure, in contact with one mole of interstitial sites, of which a fraction $\theta$ is filled. Write down the total Gibbs energy of gas and sites, move nitrogen between them by the surface reaction, and find the minimum numerically. For independent, equivalent sites, $\theta/(1-\theta)$ is proportional to $a_N$, as shown in Variation 1. Its change therefore measures the change in activity.

| change of gas | ratio of $\theta/(1-\theta)$ |
|---|---|
| both changes, as in (c) | 0.062500 |
| NH₃ halved alone | 0.500000 |
| H₂ quadrupled alone | 0.125000 |
| N₂ tripled alone | 1.000000 |

In the last three rows the other partial pressures are held fixed, so the total pressure changes. The values agree with 1/16, 1/2, 1/8 and 1 within the test's tolerance of $10^{-7}$. The last row answers Hint 4: at fixed pressures of ammonia and hydrogen, nitrogen gas has no influence as long as it does not react at the surface.

### Why the gas can impose so high an activity

The absolute activity requires $K$. A rough value for the standard Gibbs energy of $\mathrm{NH_3\to\tfrac12N_2+\tfrac32H_2}$ near 800 K is $-39$ kJ/mol. By its definition, $RT\ln K$ is minus this energy, so

$$K\approx e^{39/6.65}\approx3.5\times10^2 .$$

This gives $a_1\approx2.2\times10^3$ and $a_2\approx1.4\times10^2$. These values are sensitive to the rounding of the energy: with $-38.7$ kJ/mol, $K$ and both activities are about 4 to 5 % lower and the fugacities below about 10 % lower ($4.4\times10^6$ and $1.7\times10^4$ bar).

To see what these numbers mean, ask which nitrogen gas would be in balance with the surface. The condition is $\mu_N=\tfrac12\mu_{N_2}$. With $f$ the fugacity of the gas, that is, its pressure corrected for non-ideal behaviour, this reads $\ln a_N=\tfrac12\ln(f/p^\circ)$, or $f=a_N^2\,p^\circ$. The result is roughly $5\times10^6$ bar before the change and $2\times10^4$ bar after it. These are fugacities. The corresponding pressures of real nitrogen would be lower, because the molecules repel one another at such densities, but they would still be thousands of bar or more. No such pressure exists in the furnace. The numbers express how far the surface is from balance with the actual N₂, whose pressure is below 1 bar.

The imposed activity thus rests on a difference in rates: the exchange with ammonia and hydrogen must be fast compared with the release of N₂. If the surface were instead in equilibrium with the nitrogen gas, $a_N$ would be proportional to $\sqrt{p_{N_2}}$. The mixtures in (c) would then give a ratio of $\sqrt{0.16/0.44}=0.603$ in place of 0.0625.

### The example beside a real furnace

The temperature of 800 K, or 527 °C, and the nitriding potentials in (c) are of the order of magnitude used in gas nitriding of steel. At these potentials pure iron is covered by nitride at equilibrium rather than holding nitrogen in dilute solution; the activity law then gives the activity imposed on the nitride surface. Three departures from the model can be sized for the present numbers.

*Temperature drift.* Suppose the furnace is 5 K warmer in the final state. With a rough reaction enthalpy $\Delta H=54$ kJ/mol, taken as constant over this interval, the van 't Hoff relation gives

$$\frac{K(805\ \text{K})}{K(800\ \text{K})}=\exp\!\left[\frac{\Delta H}{R}\left(\frac1{800\ \text{K}}-\frac1{805\ \text{K}}\right)\right]=1.052 .$$

The final activity would be about 5 % higher than at fixed temperature. Each activity is here referred to nitrogen gas at its own temperature.

*Non-ideal gas.* The pressures in the activity law should strictly be fugacities. Their leading correction follows from the second virial coefficients, estimated as

$$B_{ij}=\tfrac12(b_i+b_j)-\frac{\sqrt{a_ia_j}}{RT},$$

with rough van der Waals constants $a=4.2,\ 0.25,\ 1.4$ L² bar/mol² and $b=0.037,\ 0.027,\ 0.039$ L/mol for NH₃, H₂ and N₂. The activity ratio then changes by $+0.043$ % of its value. The digits depend on the gas model: virial coefficients from Lennard-Jones and Stockmayer pair potentials give $+0.027$ to $+0.037$ %. At 1 bar and 800 K the ideal-gas assumption is therefore harmless for this purpose.

*Release of N₂.* This effect depends on the state of the surface and is treated in Variation 2. An initial loss of 5 % of the nitrogen uptake raises the ratio by about 5 % of its value.

Early in a treatment, diffusion into the steel also draws nitrogen from the surface. The surface activity then lies below the imposed value until the exchange with the gas can keep up. After a fall in the imposed activity, as in this problem, the lag can have the opposite sign: nitrogen already in the steel flows back to the surface and holds its activity above the new imposed value for a time. Neither lag is included in the estimates above.

## Variation 1: does the nitrogen content also fall by 16?

**Question.** The steel is modelled as a lattice of equivalent interstitial sites, each holding at most one nitrogen atom, with no interaction between the atoms. What happens to the filled fraction $\theta$ once the lattice has reached equilibrium with the new gas?

**Solution.** Per mole of sites, the Gibbs energy is

$$G=\theta\,\mu^*+RT\left[\theta\ln\theta+(1-\theta)\ln(1-\theta)\right].$$

The first term is the Gibbs energy of the atoms on their sites, apart from the mixing entropy. The second comes from the number of ways to distribute the atoms. Differentiation gives

$$\mu_N=\frac{dG}{d\theta}=\mu^*+RT\left[\ln\theta+1-\ln(1-\theta)-1\right]=\mu^*+RT\ln\frac{\theta}{1-\theta}.$$

Equating this to $\tfrac12\mu^\circ_{N_2}+RT\ln a_N$ shows that $\theta/(1-\theta)$ is proportional to $a_N$ at fixed temperature. It is therefore also proportional to the nitriding potential:

$$\frac{\theta}{1-\theta}=c\,r_N\equiv x,\qquad \theta=\frac{x}{1+x}.$$

The constant $c$ measures how strongly the sites bind nitrogen. When the activity falls by 16, $x_2=x_1/16$, and

$$\frac{\theta_2}{\theta_1}=\frac{x_1/16}{1+x_1/16}\cdot\frac{1+x_1}{x_1}=\frac{1+x_1}{16+x_1}.$$

The last step multiplies numerator and denominator by 16. For $x_1\ll1$ the ratio tends to 1/16. For $x_1\gg16$ it tends to 1, because the sites remain almost full in both states.

Two round values of $c$ show the difference for the gas mixtures in (c):

| $c$ (bar$^{1/2}$) | $\theta_1$ | $\theta_2$ | $\theta_2/\theta_1$ |
|---|---|---|---|
| $10^{-4}$ | $6.246\times10^{-4}$ | $3.906\times10^{-5}$ | 0.06254 |
| 1 | 0.8621 | 0.2809 | 0.3258 |

In the second row $x_1=6.25$, and the formula gives $7.25/22.25=0.3258$. These fillings were also found by the numerical minimization described above. The activity changes by the same factor in both rows; the content does not.

Both rows are illustrations. The first shows the dilute limit with a value of $c$ well below that of ferrite, which is a few times $10^{-3}$ bar$^{1/2}$. It does not describe iron in the gases of (c): near 800 K ferrite is stable only up to a nitriding potential of roughly 0.2 bar$^{-1/2}$, so at equilibrium the first mixture lies in the field of the ε nitride (above roughly 1.6 bar$^{-1/2}$) and the second in that of γ′-Fe₄N. The second shows crowding and is not a model of an iron nitride, in which the nitrogen atoms interact and order. In real steel, nitrides can form or dissolve as the activity changes, and the nitrogen content then jumps from one phase to the next. A content ratio of 1/16 may be expected for dilute solution within a single phase, after enough time for diffusion.

## Variation 2: some nitrogen escapes as N₂

**Question.** In the initial state, 5 % of the nitrogen taken up from ammonia leaves the surface again as N₂. This share is an illustrative choice. By what factor does the actual surface activity change?

**Solution.** A rate model is needed. Assume that ammonia loses its hydrogen atoms one by one on a sparsely covered surface, and that the slow step is the loss of hydrogen by adsorbed NH₂. The other steps are then close to equilibrium.

- The uptake rate is proportional to the amount of adsorbed NH₂. The equilibrium $\mathrm{NH_3\rightleftharpoons NH_2+\tfrac12H_2}$ makes this proportional to $p_{NH_3}/p_{H_2}^{1/2}$.
- The return rate is proportional to adsorbed NH times adsorbed H. The first is proportional to $a_N\,p_{H_2}^{1/2}$ and the second to $p_{H_2}^{1/2}$, so the product is proportional to $a_N\,p_{H_2}$.
- The loss needs two adsorbed nitrogen atoms to meet and is proportional to $a_N^2$.

Let $u=a_N/(K\sqrt{p^\circ})$. This is the nitriding potential that would correspond to the actual surface activity. With rates in units of the uptake coefficient, the steady state obeys

$$\frac{p_{NH_3}}{p_{H_2}^{1/2}}=p_{H_2}\,u+\lambda u^2 .$$

The coefficient of the return term is fixed by the requirement that $\lambda=0$ must give back the equilibrium result $u=p_{NH_3}/p_{H_2}^{3/2}$.

*Before.* With pressures in bar, the uptake is $0.40/\sqrt{0.16}=1.00$. Since 5 % is lost, the return is 0.95, and

$$u_1=\frac{0.95}{0.16}=5.94,\qquad \lambda=\frac{0.05}{u_1^2}=0.00142 .$$

The surface reaches 95 % of the imposed activity, which follows directly from the chosen loss.

*After.* The uptake is $0.20/\sqrt{0.64}=0.25$, and the balance is

$$0.25=0.64\,u_2+0.00142\,u_2^2 .$$

Its positive root is $u_2=0.3903$, which is 99.91 % of the imposed value. The loss has become unimportant because it falls with the square of the activity, whereas the uptake has fallen by a factor of 4. The ratio is

$$\frac{u_2}{u_1}=\frac{0.3903}{5.94}=0.0657 .$$

This is 5.2 % above 1/16, relative to 1/16. The deviation arises almost entirely in the initial state, where the activity was held below its imposed value.

The opposite limit shows how far the simple result can fail. If the loss dominates the return in both states, $\lambda u^2$ balances the uptake, and $u$ is proportional to the square root of the uptake. The uptake falls by 4, so the activity merely halves. Within this rate model, the factor 1/16 therefore requires that hydrogen remove nitrogen from the surface much faster than N₂ formation does, in both gas mixtures.

The main results are collected in the numerical output that follows; some intermediate values, such as $u_1$, $u_2$ and $\lambda$, are given only in the text.

## Computed values

```
Temperature: 800 K
Pressures before, NH3 H2 N2: 0.40 0.16 0.44 bar
Nitriding potential before: 6.2500 bar^-1/2
Pressures after, NH3 H2 N2: 0.20 0.64 0.16 bar
Nitriding potential after: 0.3906 bar^-1/2
Activity ratio, formula: 0.062500
Activity ratio, Gibbs minimum: 0.062500
Fall in activity: 93.75 %
Ratio, only NH3 halved: 0.500000
Ratio, only H2 quadrupled: 0.125000
Ratio, only N2 tripled: 1.000000
R*T: 6.6516 kJ/mol
ln(activity ratio): -2.7726
Chemical potential change: -18.44 kJ/mol
Chemical potential change: -0.1911 eV per atom
Dilute sites filled before: 6.246e-04
Dilute sites filled after: 3.906e-05
Content ratio, dilute: 0.06254
Crowded sites filled before: 0.8621
Crowded sites filled after: 0.2809
Content ratio, crowded: 0.3258
Reaction Gibbs energy (rough): -39 kJ/mol
Reaction enthalpy (rough): 54 kJ/mol
K (rough): 3.5e+02
Activity before, after (rough): 2.2e+03 1.4e+02
Balancing N2 fugacity before (rough): 5e+06 bar
Balancing N2 fugacity after (rough): 2e+04 bar
Activity ratio if N2 were in balance: 0.603
Furnace drift: 5 K
Activity change from drift: +5.2 %
Ratio change, non-ideal gas: +0.043 %
Assumed N2 loss, share of uptake before: 5 %
Activity over gas-imposed value, before: 0.9500
Activity over gas-imposed value, after: 0.9991
Activity ratio with N2 loss: 0.0657
Ratio change from N2 loss: +5.2 %
```
